# Entropy gain of an anisotropic vapour jet

**Model.** A parcel of aluminium vapour in a metal-deposition jet is treated as a closed, homogeneous, force-free gas of structureless atoms of mass $m=$ 26.98 amu, colliding elastically in pairs. In the frame of its mean velocity, the initial distribution of the velocity $\mathbf c$ is

$$f=n\prod_{i=x,y,z}\sqrt{\frac{m}{2\pi k_BT_i}}\;e^{-mc_i^2/2k_BT_i},\qquad T_x=T_\parallel,\quad T_y=T_z=T_\perp .$$

## Problem

These readings are made for the exercise. Each is the full width at half maximum of the number-density distribution of one velocity component before relaxation. The errors are independent standard uncertainties.

| Component | Width (m/s) | Uncertainty (m/s) |
|---|---|---|
| along the jet, $w_\parallel$ | 226 | 4 |
| across the jet, $w_\perp$ | 92 | 2 |

Infer $T_\parallel$ and $T_\perp$. Then find the temperature $T$ and the entropy gain per atom $\Delta s$ after collisions have brought the parcel to a stationary state, with uncertainties.

## Solution

**1. Temperatures.** The Gaussian falls to half its maximum at $c_i=w_i/2$, so

$$T_i=\frac{m w_i^2}{8k_B\ln2},\qquad \frac{u(T_i)}{T_i}=\frac{2u(w_i)}{w_i}$$

to first order. This gives $T_\parallel=$ 29.9 ± 1.1 K and $T_\perp=$ 4.95 ± 0.22 K.

**2. Final state.** Let $H=\int f\ln(f/f_0)\,d^3v$, with $f_0$ a constant that makes the logarithm's argument dimensionless. Primes mark velocities after a collision, $g$ is the relative speed and $\sigma>0$ the differential cross-section. Insert the Boltzmann equation into $dH/dt$. Exchanging the partners, and exchanging each collision with its inverse (same $g\sigma$, unit Jacobian), gives four equal forms, whose average is

$$\frac{dH}{dt}=-\frac14\int(f'f_1'-ff_1)\ln\frac{f'f_1'}{ff_1}\,g\sigma\,d\Omega\,d^3v_1\,d^3v\le0 ,$$

because the difference and the logarithm have the same sign. In a stationary state $dH/dt=0$, so $ff_1=f'f_1'$ in every collision. Then $\ln f$ is a collision invariant, a combination of $1$, $\mathbf c$ and $c^2$, and $f$ is Maxwellian. Conservation of energy fixes

$$T=\frac{T_\parallel+2T_\perp}{3}.$$

Hence $T=$ 13.3 ± 0.4 K, using $u(T)=\tfrac13\sqrt{u(T_\parallel)^2+4u(T_\perp)^2}$.

**3. Entropy gain.** The entropy per atom is $s=-k_BH/n$. For the Gaussian, each direction contributes $\tfrac12k_B\ln T_i$ plus a constant that is the same before and after. At fixed $n$,

$$\Delta s=\frac32k_B\ln\frac{T}{(T_\parallel T_\perp^2)^{1/3}} .$$

The data give $\Delta s/k_B=$ 0.579.

**4. Error in the gain.** $T$ itself depends on both temperatures, so differentiate the whole expression:

$$\frac{\partial(\Delta s/k_B)}{\partial\ln T_\parallel}=\frac12\left(\frac{T_\parallel}{T}-1\right)=1-\frac{T_\perp}{T},\qquad
\frac{\partial(\Delta s/k_B)}{\partial\ln T_\perp}=-\left(1-\frac{T_\perp}{T}\right).$$

With $\delta\ln T_i=2\,\delta w_i/w_i$, independent errors add in quadrature:

$$\frac{u(\Delta s)}{k_B}=2\left|1-\frac{T_\perp}{T}\right|\sqrt{\left(\frac{u(w_\parallel)}{w_\parallel}\right)^2+\left(\frac{u(w_\perp)}{w_\perp}\right)^2}.$$

**Result:** $\Delta s=($0.579 ± 0.035$)\,k_B$ per atom.

The two sensitivities are equal and opposite, so a calibration factor common to both widths cancels in $\Delta s$, although it shifts all three temperatures. Of the two independent errors, that of $w_\perp$ contributes more, since its relative size is larger.